**Problem.** A model SiGe layer on Si(001) is held at the substrate's in-plane period. Along each dimer row every $N$th dimer is missing, and the vacancies align into straight, equally spaced lines perpendicular to the rows. Find the integer $N$ of lowest energy for Ge fractions $x=$ 0.3 and $x=$ 0.5, and the fraction at which the spacing diverges.

All model parameters are assumed:

- dimer spacing along a row: $p=$ 0.38 nm
- magnitude of the compressive strain: $e=mx$, with $m=$ 0.04
- net energy gain per length of an isolated rebonded line: $A=k(e-e_0)$, with $k=$ 20 eV/nm and $e_0=$ 0.004
- repulsion per length between two lines a distance $d$ apart: $B/d^2$, with $B=$ 0.7 eV nm, independent of strain

Energies are counted from the vacancy-free surface at the same strain. $A$ includes the cost of moving the removed atoms to their reservoir.

**Solution, with comments in the margin**

*Where does $\pi^2/6$ come from?* A line has two neighbours at each distance $nL$, where $L=Np$. Each pair energy is shared by two lines, so the factors 2 and ½ cancel. The repulsion per length of line is

$$\sum_{n=1}^{\infty}\frac{B}{(nL)^2}=\frac{\pi^2B}{6L^2}.$$

*Why divide by $L$ before minimising?* The surface area is fixed, while the number of lines is free. The energy per line, $-A+\pi^2B/(6L^2)$, keeps falling as $L$ grows, so minimising it would remove all the lines. A unit area holds a line length $1/L$, which gives

$$\gamma(L)=-\frac{A}{L}+\frac{\pi^2B}{6L^3}.$$

*Is the stationary point a minimum?* For $A>0$,

$$\frac{d\gamma}{dL}=\frac{A}{L^4}\left(L^2-L_*^2\right),\qquad L_*=\pi\sqrt{\frac{B}{2A}}.$$

The slope is negative below $L_*$ and positive above it, so $L_*$ is the single minimum. There $\gamma=-2A/(3L_*)$: the repulsion cancels one third of the gain.

*Numbers for $x=$ 0.3.* The strain is $e=$ 0.0120, so

$$A=(20\ \mathrm{eV/nm})(0.0120-0.004)=0.160\ \mathrm{eV/nm},$$

$$L_*=\pi\sqrt{\frac{0.7\ \mathrm{eV\,nm}}{2(0.160\ \mathrm{eV/nm})}}=4.65\ \mathrm{nm}.$$

Dividing by $p$ gives $L_*/p=$ 12.2. For $x=$ 0.5 the same steps give $A=$ 0.320 eV/nm, $L_*=$ 3.29 nm and $L_*/p=$ 8.65.

*What if $L_*/p$ is not an integer?* Since $\gamma$ falls up to $L_*$ and rises beyond it, the best uniform array has one of the two neighbouring integers. Compare $\gamma(Np)$:

| $x$ | $N$ | $\gamma$ (meV/nm²) |
|---|---|---|
| 0.3 | 12 | −22.94 |
| 0.3 | 13 | −22.84 |
| 0.5 | 8 | −64.28 |
| 0.5 | 9 | −64.78 |

The lower energies select **2×12** at $x=$ 0.3 and **2×9** at $x=$ 0.5.

*Where does the spacing diverge?* $A$ vanishes at $x_0=e_0/m=$ 0.100. Inserting $A=km(x-x_0)$ gives

$$L_*=\pi\sqrt{\frac{B}{2km(x-x_0)}}.$$

The spacing therefore diverges as $x$ falls to $x_0$ and shrinks as compression grows. For $x\le x_0$ the gain $A$ is zero or negative, $\gamma$ is positive at every finite $L$, and the model surface has no vacancy lines.